# Antiferromagnetic resonance gap, Zeeman splitting and spin flop in MnF2: test program

```python
"""
Antiferromagnetic resonance and spin flop of an easy-axis antiferromagnet.

Result under test (all fields are mu0*H in tesla, field along the easy axis):
  uniform modes      gap + H and gap - H,  gap = sqrt(2 HE HA + HA^2)
  Neel state stable  up to Hc = gap
  equilibrium flop   H_SF = sqrt(2 HE HA - HA^2)   (single-ion axis, HA < HE)
  flop state stable  above H_low = (2 HE - HA) sqrt(HA / (2 HE + HA))
  two-ion anisotropy acting only between the sublattices:
                     same gap, but equilibrium flop at Hc
HE: exchange field, HA: anisotropy field, m: unit vectors of sublattice moments.
Energies of a sublattice pair are divided by the sublattice moment (tesla).
"""
import itertools
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from scipy.constants import h as planck, e as charge, physical_constants

mu_bohr = physical_constants["Bohr magneton"][0]


def gap_field(HE, HA):
    return np.sqrt(2 * HE * HA + HA**2)


def flop_field(HE, HA):
    return np.sqrt(2 * HE * HA - HA**2)


def lower_limit(HE, HA):
    return (2 * HE - HA) * np.sqrt(HA / (2 * HE + HA))


def pair_energy(m, field, HE, single, pair=0.0):
    """Classical energy with two anisotropy fields: single = single-ion,
    pair = two-ion between the sublattices."""
    return (HE * (m[0] @ m[1]) + pair * m[0, 2] * m[1, 2]
            - 0.5 * single * (m[0, 2]**2 + m[1, 2]**2)
            - field * (m[0, 2] + m[1, 2]))


def normalised(vectors):
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def ground_moment(field, HE, single, pair=0.0):
    """m1z + m2z of the lowest state found without restricting the directions."""
    rng = np.random.default_rng(7)
    starts = [rng.normal(size=(2, 3)) for _ in range(20)]
    for axis in (np.array([0, 0, 1.0]), np.array([1.0, 0, 0])):
        starts.append(np.array([axis, -axis]) + 0.03 * rng.normal(size=(2, 3)))

    def cost(v):
        return pair_energy(normalised(v.reshape(2, 3)), field, HE, single, pair)

    runs = [minimize(cost, normalised(s).ravel(), method="BFGS") for s in starts]
    best = min(runs, key=lambda r: r.fun)
    return normalised(best.x.reshape(2, 3))[:, 2].sum()


def smallest_curvature(m0, field, HE, HA, step=3e-4):
    """Lowest eigenvalue of the numerical Hessian for small rotations of m0."""
    y_axis = np.array([0, 1.0, 0])
    in_plane = [np.cross(y_axis, m) for m in m0]

    def energy(q):
        moved = np.array([m0[i] + q[2 * i] * in_plane[i] + q[2 * i + 1] * y_axis
                          for i in range(2)])
        return pair_energy(normalised(moved), field, HE, HA)

    unit = step * np.eye(4)
    hessian = np.array([[(energy(a + b) - energy(a - b) - energy(b - a)
                          + energy(-a - b)) / (4 * step**2)
                         for b in unit] for a in unit])
    return np.linalg.eigvalsh(hessian)[0]


def lattice_frequencies(L, field, HE, HA):
    """Mode frequencies from the linearised torque on a body-centred lattice."""
    shifts = list(itertools.product((0, 1), repeat=3))

    def torque(m):
        near = np.zeros_like(m)
        for s in shifts:
            near[0] += np.roll(m[1], s, axis=(0, 1, 2))
            near[1] += np.roll(m[0], tuple(-c for c in s), axis=(0, 1, 2))
        local = -HE / 8 * near
        local[..., 2] += HA * m[..., 2] + field
        return -np.cross(m, local)

    neel = np.zeros((2, L, L, L, 3))
    neel[0, ..., 2], neel[1, ..., 2] = 1, -1
    columns, step = [], 1e-3
    for site in np.ndindex(2, L, L, L):
        for component in (0, 1):
            change = np.zeros_like(neel)
            change[site + (component,)] = step
            slope = (torque(neel + change) - torque(neel - change)) / (2 * step)
            columns.append(slope[..., :2].ravel())
    values = np.linalg.eigvals(np.array(columns).T)
    assert np.max(np.abs(values.real)) < 1e-6
    return np.sort(np.abs(values.imag))


def lowest_level(S, M, field, HE, HA):
    """Lowest exact level of two quantum spins S with total S^z = M."""
    m1 = np.arange(max(-S, M - S), min(S, M + S) + 1).astype(float)
    m2 = M - m1
    diagonal = (HE / S * m1 * m2 - HA / (2 * S) * (m1**2 + m2**2)
                + field * (m1 + m2))
    a, b = m1[:-1], m2[:-1]
    flip = HE / (2 * S) * np.sqrt((S * (S + 1) - a * (a + 1))
                                  * (S * (S + 1) - b * (b - 1)))
    return eigh_tridiagonal(diagonal, flip, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Rough two-figure inputs for MnF2, and a round strongly anisotropic model
HE, HA, g_factor = 53.0, 0.8, 2.0
HE_strong, HA_strong = 10.0, 4.0
gap = gap_field(HE, HA)

# Spin-wave spectrum on the lattice: every wavevector, both branches
test_field, L = 5.0, 4
k_half = np.pi * np.arange(L) / L
gamma = np.einsum("i,j,k->ijk", *[np.cos(k_half)] * 3).ravel()
centre = np.sqrt((HE + HA)**2 - (HE * gamma)**2)
predicted = np.sort(np.repeat(np.r_[centre - test_field, centre + test_field], 2))
numerical = lattice_frequencies(L, test_field, HE, HA)
assert np.max(np.abs(numerical - predicted)) < 1e-5
assert abs(numerical[0] - (gap - test_field)) < 1e-5

# Exact quantum levels, extrapolated linearly in 1/S to large S
quantum = {}
for M in (-1, 1):
    cost = [lowest_level(S, M, test_field, HE, HA)
            - lowest_level(S, 0, test_field, HE, HA) for S in (2000, 4000)]
    quantum[M] = 2 * cost[1] - cost[0]
    # remaining error is of second order in 1/S
    assert abs(quantum[M] - (gap + M * test_field)) < 2e-4 * gap

# Energy surface in the variables x, y against the vector definition
rng = np.random.default_rng(3)
for t1, t2 in rng.uniform(0, np.pi, size=(20, 2)):
    m = np.array([[np.sin(t1), 0, np.cos(t1)], [-np.sin(t2), 0, np.cos(t2)]])
    x, y = np.cos((t1 + t2) / 2), np.cos((t1 - t2) / 2)
    surface = (-HE - HA + (2 * HE + HA) * x**2 + HA * y**2
               - 2 * HA * x**2 * y**2 - 2 * test_field * x * y)
    assert abs(surface - pair_energy(m, test_field, HE, HA)) < 1e-10

# Equilibrium transition and both stability limits, weak and strong anisotropy
neel_pair = np.array([[0, 0, 1.0], [0, 0, -1.0]])
for ex, an in ((HE, HA), (HE_strong, HA_strong)):
    transition = flop_field(ex, an)
    assert abs(ground_moment(0.998 * transition, ex, an)) < 0.01
    above = 1.002 * transition
    expected = 2 * above / (2 * ex - an)
    assert abs(ground_moment(above, ex, an) / expected - 1) < 0.01
    limit = gap_field(ex, an)
    assert smallest_curvature(neel_pair, 0.998 * limit, ex, an) > 1e-3
    assert smallest_curvature(neel_pair, 1.002 * limit, ex, an) < -1e-3
    for factor in (0.998, 1.002):
        field = factor * lower_limit(ex, an)
        c = field / (2 * ex - an)
        s = np.sqrt(1 - c**2)
        flopped = np.array([[s, 0, c], [-s, 0, c]])
        curvature = smallest_curvature(flopped, field, ex, an)
        # free rotation about the axis gives a zero mode in the stable case
        assert curvature < -1e-3 if factor < 1 else curvature > -2e-4

# Two-ion anisotropy between sublattices: equilibrium transition at the gap field
assert abs(ground_moment(0.998 * gap, HE, 0.0, HA)) < 0.01
above = 1.002 * gap
assert abs(ground_moment(above, HE, 0.0, HA) / (2 * above / (2 * HE + HA)) - 1) < 0.01

# Anisotropy field above exchange field: direct flip at the exchange field
assert abs(ground_moment(9.9, 10.0, 15.0)) < 0.01
assert abs(ground_moment(10.1, 10.0, 15.0) - 2) < 0.01

# Worked example
GHz_per_T = g_factor * mu_bohr / planck / 1e9
meV_per_T = g_factor * mu_bohr / charge * 1e3
H_SF, H_low = flop_field(HE, HA), lower_limit(HE, HA)
print("MnF2 model, rough two-figure inputs")
print(f"exchange field HE               {HE:.0f} T")
print(f"anisotropy field HA             {HA:.1f} T")
print(f"g factor                        {g_factor:.1f}")
print(f"frequency per field g muB/h     {GHz_per_T:.3f} GHz/T")
print(f"gap = Neel stability limit Hc   {gap:.3f} T")
print(f"gap frequency                   {gap * GHz_per_T:.1f} GHz")
print(f"gap energy                      {gap * meV_per_T:.3f} meV")
print(f"shortened gap sqrt(2 HE HA)     {np.sqrt(2 * HE * HA):.3f} T")
print("Branches in the Neel state: lower, upper, splitting")
for field in (0.0, 3.0, 6.0, 9.0):
    low, high = (gap - field) * GHz_per_T, (gap + field) * GHz_per_T
    print(f"  H = {field:.0f} T: {low:.1f}, {high:.1f}, {high - low:.1f} GHz")
print(f"flop state stable above H_low   {H_low:.3f} T")
print(f"equilibrium flop, single-ion    {H_SF:.3f} T")
print(f"flop, inter-sublattice two-ion  {gap:.3f} T")
print(f"hysteresis width Hc - H_low     {gap - H_low:.3f} T")
cosine = H_SF / (2 * HE - HA)
print(f"cos(theta) just above H_SF      {cosine:.4f}")
print(f"canting out of the plane        {np.degrees(np.arcsin(cosine)):.2f} degrees")
corners = [gap_field(a, b) for a in (52.5, 53.5) for b in (0.75, 0.85)]
print("Rounding range: HE 52.5 to 53.5 T, HA 0.75 to 0.85 T")
print(f"  smallest gap field            {min(corners):.2f} T")
print(f"  largest gap field             {max(corners):.2f} T")
print(f"Checks at H = {test_field:.0f} T")
print(f"  lower mode, formula           {gap - test_field:.4f} T")
print(f"  lower mode, lattice torque    {numerical[0]:.4f} T")
print(f"  lower mode, quantum spins     {quantum[-1]:.4f} T")
print(f"  upper mode, formula           {gap + test_field:.4f} T")
print(f"  upper mode, quantum spins     {quantum[1]:.4f} T")
print(f"Strong anisotropy: HE = {HE_strong:.0f} T, HA = {HA_strong:.0f} T")
print(f"  H_low                         {lower_limit(HE_strong, HA_strong):.3f} T")
print(f"  H_SF                          {flop_field(HE_strong, HA_strong):.3f} T")
print(f"  Hc                            {gap_field(HE_strong, HA_strong):.3f} T")
print("every check passed")
```

Running it gives:

```
MnF2 model, rough two-figure inputs
exchange field HE               53 T
anisotropy field HA             0.8 T
g factor                        2.0
frequency per field g muB/h     27.992 GHz/T
gap = Neel stability limit Hc   9.243 T
gap frequency                   258.7 GHz
gap energy                      1.070 meV
shortened gap sqrt(2 HE HA)     9.209 T
Branches in the Neel state: lower, upper, splitting
  H = 0 T: 258.7, 258.7, 0.0 GHz
  H = 3 T: 174.8, 342.7, 168.0 GHz
  H = 6 T: 90.8, 426.7, 335.9 GHz
  H = 9 T: 6.8, 510.7, 503.9 GHz
flop state stable above H_low   9.105 T
equilibrium flop, single-ion    9.174 T
flop, inter-sublattice two-ion  9.243 T
hysteresis width Hc - H_low     0.138 T
cos(theta) just above H_SF      0.0872
canting out of the plane        5.00 degrees
Rounding range: HE 52.5 to 53.5 T, HA 0.75 to 0.85 T
  smallest gap field            8.91 T
  largest gap field             9.57 T
Checks at H = 5 T
  lower mode, formula           4.2434 T
  lower mode, lattice torque    4.2434 T
  lower mode, quantum spins     4.2434 T
  upper mode, formula           14.2434 T
  upper mode, quantum spins     14.2434 T
Strong anisotropy: HE = 10 T, HA = 4 T
  H_low                         6.532 T
  H_SF                          8.000 T
  Hc                            9.798 T
every check passed
```
